# Spurious Spin-Symmetry Breaking in the Unrestricted Hartree-Fock Hubbard Dimer

## Problem

Two electrons occupy two equivalent sites, each with one orbital. The Hamiltonian is

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .$$

In unrestricted Hartree-Fock (UHF) theory the state is one determinant in which each electron has a definite spin along a fixed axis, and the orbitals for spin up and spin down may differ. Determinants whose orbitals mix the two spin directions are not considered.

(a) Find the lowest UHF energy for every $U/t$, and the site moment $m=|\langle n_{1\uparrow}-n_{1\downarrow}\rangle|$.

(b) At what $U$ does the spin-symmetric solution become unstable, and against what distortion? How smooth is the energy there? Check the result against the self-consistency condition.

(c) Find the exact ground state and decide whether the moment is real.

(d) At fixed $t$, where is the UHF energy error largest? What does UHF give for $U\gg t$, and why?

(e) Evaluate the results for $t=0.7$ eV and $U=4$ eV, rough values for a vanadium pair in insulating VO$_2$, and estimate some of the effects that the model omits.

## Solution

### (a) The UHF minimum

Take first one electron of each spin. Up to an overall phase, any two orbitals can be written as

$$u=(\cos a,\;e^{i\varphi}\sin a),\qquad v=(\cos b,\;e^{i\chi}\sin b),\qquad 0\le a,b\le \pi/2 ,$$

where the entries are the amplitudes on sites 1 and 2. The hopping energy of the up electron is

$$-t(u_1^*u_2+u_2^*u_1)=-t\sin 2a\cos\varphi .$$

Since $\sin 2a\ge 0$, this is lowest for $\varphi=0$; likewise $\chi=0$. The phases do not enter the repulsion, so nothing is lost by setting them to zero.

In a determinant with one electron of each spin, $\langle n_{i\uparrow}n_{i\downarrow}\rangle=\langle n_{i\uparrow}\rangle\langle n_{i\downarrow}\rangle$. Define $p=\cos 2a$ and $q=\cos 2b$. The up densities are $(1\pm p)/2$ and the down densities $(1\pm q)/2$, with the upper sign on site 1. The mean number of doubly occupied sites is

$$D=\frac{(1+p)(1+q)+(1-p)(1-q)}{4}=\frac{1+pq}{2},$$

and the energy is

$$E(p,q)=-t\left[\sqrt{1-p^2}+\sqrt{1-q^2}\right]+\frac U2(1+pq).$$

The repulsion favours $p$ and $q$ of opposite sign, but $q=-p$ need not be assumed. From $(p+q)^2\ge0$ we have $pq\ge-(p^2+q^2)/2$, so

$$\frac U2(1+pq)\ge\frac U4(1-p^2)+\frac U4(1-q^2).$$

With $s_p=\sqrt{1-p^2}$ and $s_q=\sqrt{1-q^2}$, both between 0 and 1,

$$E\ge f(s_p)+f(s_q),\qquad f(s)=-ts+\frac U4s^2 .$$

The two variables are now separate. The derivative is $f'(s)=-t+Us/2$. If $U\le2t$, it is negative for all $s<1$, and the minimum lies at the end point $s=1$. If $U>2t$, it vanishes inside the interval, at $s=2t/U$, where $f=-2t^2/U+t^2/U=-t^2/U$. The bound is attained by taking $q=-p$, so it is the true minimum:

$$E_{\rm UHF}=\begin{cases}-2t+U/2, & U\le 2t,\\[2pt] -2t^2/U, & U>2t.\end{cases}$$

For $q=-p$ the moment is $|(1+p)/2-(1-p)/2|=|p|$. Hence $m=0$ for $U\le2t$, and

$$m=\sqrt{1-s^2}=\sqrt{1-\frac{4t^2}{U^2}}\qquad (U>2t).$$

The remaining case, two electrons of equal spin, fills both sites with that spin. Its energy is $-t+t=0$, which is higher than both branches above.

The physical content is a compromise. Equal orbitals give the largest hopping energy but put both electrons on the same site half of the time. Opposite polarization lowers $D$ from $1/2$ to $s^2/2=2t^2/U^2$, at the price of weaker hopping.

### (b) Instability and self-consistency

The symmetric solution has $2a=2b=\pi/2$. Put $2a=\pi/2+\xi$ and $2b=\pi/2+\eta$. Then $\sin2a=\cos\xi$ and $\cos2a=-\sin\xi$, and similarly for $b$, so to second order

$$E\simeq-2t+\frac U2+\frac t2(\xi^2+\eta^2)+\frac U2\,\xi\eta .$$

The matrix of second derivatives has $t$ on the diagonal and $U/2$ off it. Its eigenvectors are:

- $\xi=\eta$, with eigenvalue $t+U/2$: both densities move to the same site, a charge distortion, which is stable.
- $\xi=-\eta$, with eigenvalue $t-U/2$: the spins move to opposite sites, a spin distortion.

The spin eigenvalue changes sign at $U=2t$. Above that value the symmetric determinant is a saddle point. Along the spin distortion, where $q=-p$ and $|p|=m$, expanding the square root gives

$$E(m)=-2t\sqrt{1-m^2}+\frac U2(1-m^2)= -2t+\frac U2+\left(t-\frac U2\right)m^2+\frac t4m^4+\dots$$

This is the form of a continuous transition in Landau theory. Just above threshold the minimum is at $m^2\simeq(U-2t)/t$, in agreement with the full formula. The energy gained relative to the symmetric determinant is

$$-2t+\frac U2+\frac{2t^2}{U}=\frac{(U-2t)^2}{2U}.$$

It starts quadratically, so $E_{\rm UHF}$ and its slope are continuous at $U=2t$. The second derivative with respect to $U$ is zero below threshold and $-4t^2/U^3$ above it; it jumps to $-1/(2t)$.

The mean-field equations give the same result. Let the up electron prefer site 1, so that the down densities are $(1-m)/2$ and $(1+m)/2$. The up electron then sees the matrix

$$F_\uparrow=\frac U2+\begin{pmatrix}-Um/2&-t\\-t&Um/2\end{pmatrix},\qquad \varepsilon_\pm=\frac U2\pm R,\qquad R=\sqrt{t^2+\frac{U^2m^2}{4}} .$$

In the lower eigenvector the density difference between sites 1 and 2 is $(Um/2)/R$. By the symmetry of the two spins it must equal $m$:

$$m=\frac{Um}{2R}.$$

Either $m=0$, or $R=U/2$, which gives $m^2=1-4t^2/U^2$ and requires $U>2t$. The solution $m=0$ persists above threshold, so a self-consistent solution is not necessarily a minimum. The orbital gap $2R$ of the lowest solution is $2t$ below threshold and $U$ above it.

### (c) The exact ground state

For one electron of each spin use the basis

$$|A\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |B\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle .$$

The up operator always stands first, so a hop changes one site label and produces no extra sign. From $|A\rangle$, moving the up electron gives $|D_2\rangle$ and moving the down electron gives $|D_1\rangle$. The same two states are reached from $|B\rangle$. Therefore

$$H|A\rangle=H|B\rangle=-t(|D_1\rangle+|D_2\rangle),\qquad H|D_i\rangle=U|D_i\rangle-t(|A\rangle+|B\rangle).$$

Define the covalent singlet $|C\rangle=(|A\rangle+|B\rangle)/\sqrt2$ and the even ionic singlet $|I\rangle=(|D_1\rangle+|D_2\rangle)/\sqrt2$. Then $H|C\rangle=-2t|I\rangle$ and $H|I\rangle=U|I\rangle-2t|C\rangle$, so this block has the characteristic equation $E(E-U)-4t^2=0$, with lower root

$$E_{\rm ex}=\frac{U-\sqrt{U^2+16t^2}}2<0 .$$

The other levels are the odd ionic singlet at $U$, the upper root, which exceeds $U$, and the triplet at zero. The triplet contains $|T\rangle=(|A\rangle-|B\rangle)/\sqrt2$, on which the two hopping contributions cancel, and the two states with parallel spins. The ground state is thus a unique singlet for every $U>0$.

In this state $|A\rangle$ and $|B\rangle$ have equal weight. They contribute opposite values of $n_{1\uparrow}-n_{1\downarrow}$, while the ionic states contribute zero. The exact moment vanishes, and $E_{\rm ex}$ is a smooth function of $U$ for $U>0$. The UHF moment and the transition at $U=2t$ are artefacts of using one determinant. What is real is the correlation: when the electrons are on different sites, their spins are opposite, but neither site has a preferred direction.

### (d) The energy error and its cause

Let $x=U/t$ and $\delta=(E_{\rm UHF}-E_{\rm ex})/t$. Below threshold

$$\delta=\tfrac12\sqrt{x^2+16}-2,$$

which begins as $x^2/16$ and rises to $\sqrt5-2\simeq0.236$ at $x=2$. Above threshold

$$\delta=-\frac2x-\frac x2+\frac12\sqrt{x^2+16},\qquad \frac{d\delta}{dx}=\frac2{x^2}-\frac12+\frac{x}{2\sqrt{x^2+16}} .$$

At $x=2$ the slope is still positive: symmetry breaking slows the growth of the error but does not stop it. The slope vanishes when

$$\frac{x}{\sqrt{x^2+16}}=1-\frac4{x^2}.$$

Both sides are positive for $x>2$, so squaring is safe. With $w=x^2$,

$$w^3=(w-4)^2(w+16)=w^3+8w^2-112w+256,$$

hence $w^2-14w+32=0$ and $w=7\pm\sqrt{17}$. Only the upper root satisfies $w>4$. The slope starts positive and $\delta\to0$ for large $x$, so this single stationary point is the maximum:

$$\frac Ut=\sqrt{7+\sqrt{17}}\simeq3.335,\qquad E_{\rm UHF}-E_{\rm ex}\simeq0.337\,t .$$

For $U\gg t$, expanding the square root gives $E_{\rm ex}\simeq-4t^2/U$, whereas $E_{\rm UHF}=-2t^2/U$. The absolute error goes to zero, but half of the energy is missing.

To see why, decompose the determinant. For $q=-p$ the orbitals are $u=(\cos a,\sin a)$ and $v=(\sin a,\cos a)$. The amplitudes of $|A\rangle$ and $|B\rangle$ are $u_1v_2=\cos^2a$ and $u_2v_1=\sin^2a$; those of $|D_1\rangle$ and $|D_2\rangle$ are both $\sin a\cos a=s/2$. Projecting on the combinations defined above,

$$|\Phi\rangle=\frac1{\sqrt2}\left(|C\rangle+s|I\rangle+p|T\rangle\right).$$

The triplet weight is $p^2/2=m^2/2$. As $S^2$ equals 2 in a triplet and 0 in a singlet, $\langle S^2\rangle=m^2$. At large $U$ the determinant is half triplet. That half has zero energy, while the singlet half has energy near $-4t^2/U$; the average is $-2t^2/U$.

The fault can be repaired by removing the triplet component. Because $H$ does not couple singlet and triplet, and the triplet energy is zero, $E_{\rm UHF}$ equals the singlet weight times the energy of the normalized singlet part. For $U>2t$ that weight is

$$1-\frac{m^2}{2}=\frac12\left(1+\frac{4t^2}{U^2}\right)=\frac{U^2+4t^2}{2U^2},$$

so

$$E_{\rm proj}=-\frac{2t^2}{U}\,\frac{2U^2}{U^2+4t^2}=-\frac{4t^2U}{U^2+4t^2}.$$

This has the correct limit $-4t^2/U$. At $U=2t$, however, there is no triplet to remove, and the error remains $0.236\,t$. Projection after the minimization cures the spin contamination, not the lack of correlation in the symmetric determinant.

### (e) A vanadium pair

In the low-temperature insulating phase of VO$_2$ the vanadium ions form pairs, with roughly one $d$ electron per ion. This is the situation that the dimer imitates. With $U/t=5.71$ the pair is well above the UHF threshold, $2t=1.4$ eV. The numbers are

$$s=\frac{1.4}{4}=0.35,\qquad m=\sqrt{1-0.1225}=0.94,$$

$$E_{\rm UHF}=-\frac{2(0.7)^2}{4}=-0.245\ {\rm eV},\qquad E_{\rm ex}=\frac{4-\sqrt{16+7.84}}2=-0.441\ {\rm eV}.$$

The UHF error is 0.196 eV, or 44% of the magnitude of the exact energy; divided by Boltzmann's constant it is about 2300 K. The symmetric determinant is much worse: its energy, $-1.4+2=+0.6$ eV, lies above the triplet. The UHF determinant, itself a mixture of singlet and triplet, lies 0.245 eV below the pure triplet, whereas the exact singlet lies 0.441 eV below it. Projection gives

$$E_{\rm proj}=-\frac{4(0.49)(4)}{16+1.96}=-0.437\ {\rm eV},$$

within 0.005 eV of the exact result for this model.

The charge gap is a separate quantity. One electron has energy $-t$. Three electrons are one hole in a full dimer, with energy $U-t$. The exact gap for adding and removing an electron is therefore

$$(-t)+(U-t)-2E_{\rm ex}=\sqrt{U^2+16t^2}-2t=3.48\ {\rm eV},$$

against a UHF orbital gap of 4.00 eV. Both are far above the gap of real VO$_2$, which is roughly 0.6 eV. The one-orbital pair omits both the bands of the solid and the other $d$ orbitals. The latter matter greatly here, mainly because Hund coupling lowers the cost of placing two electrons in different orbitals of one ion: with the second orbital and Hund coupling introduced below, the exact gap of the pair falls to about 1.8 eV, whereas with the same orbital but $J_H=0$, so that the inter-orbital repulsion is also $U$, it is still about 3.3 eV. The figure of 1.8 eV depends strongly on the rough parameters: it becomes about 2.5 eV if the second orbital lies 1 eV higher instead of 0.3 eV, and about 2.7 eV if $J_H$ is halved. The value 3.48 eV is therefore no prediction for the solid.

Some of the omitted effects can be sized with further rough parameters.

**Intersite repulsion.** Add $Vn_1n_2$. With two electrons, $n_1n_2$ is 1 when the sites are singly occupied and 0 when one is doubly occupied, so $Vn_1n_2=V(1-\hat D)$, where $\hat D=\sum_i n_{i\uparrow}n_{i\downarrow}$. Apart from the constant $V$, this replaces $U$ by $U-V$, in UHF as well as exactly. The threshold becomes $U-V=2t$. For $V=1$ eV the UHF error rises from 0.196 to 0.225 eV.

**Hopping between pairs.** Two pairs in an open chain, joined by a hopping $t'=0.2$ eV, have an exact energy per pair lower by 0.005 eV, and a UHF energy lower by 0.009 eV. The difference follows from (d): at large $U$ a bond gains $4t'^2/U=0.04$ eV times its singlet weight. That weight is $1/4$ for the uncorrelated end spins of two separate singlets, and $1/2$ for the fixed opposite spins of UHF. Shared between two pairs, this gives 0.005 and 0.010 eV. The error per pair falls only from 0.196 to 0.192 eV. In a long chain there is one such link per pair, instead of one for every two pairs, so the shifts are about twice as large and the error is about 0.188 eV.

**A second orbital.** Let each site have another orbital, 0.3 eV higher, with hopping 0.2 eV to its partner and a Hund coupling $J_H=0.7$ eV (rotationally invariant interaction, inter-orbital repulsion $U-2J_H$). Exact diagonalization puts the lowest singlet at $-0.451$ eV and the lowest triplet at $-0.059$ eV. The triplet with both electrons in the lower orbitals stays at zero, but one with an electron in an upper orbital now falls below it, because parallel spins in different orbitals can share a site at the reduced cost $U-3J_H=1.9$ eV. The singlet-triplet gap falls from 0.441 to 0.392 eV, about 11%.

**Temperature and field.** At 340 K, near the transition temperature of VO$_2$, $k_BT=0.029$ eV. With only the ground singlet and the lowest triplet counted, the triplet population is about $9\times10^{-7}$, or $5\times10^{-6}$ with the second orbital. A field of 0.1 MV/cm across a spacing of 0.26 nm makes a site energy difference of 0.0026 eV and shifts the exact energy by only about $-10^{-7}$ eV.

Within this model, then, neither heat at 340 K nor such a field breaks up a rigid pair. Real switching devices violate the assumption of rigid, isolated pairs: in VO$_2$ the lattice changes at the transition, the pairing is lost and the solid becomes metallic. The small interpair shift above does not measure those effects, and the dimer gives no switching temperature or switching field. Nor is the UHF threshold at $U=2t$ a metal-insulator transition: the orbital gap is open on both sides of it, and the exact ground state changes smoothly. The numerical output below includes the errors at other values of $U/t$.

## Values computed for the example and the checks

```
Energies in units of t:
U/t   E_UHF     E_exact   error    moment
0.5  -1.75000  -1.76556  0.01556  0.0000
1.0  -1.50000  -1.56155  0.06155  0.0000
2.0  -1.00000  -1.23607  0.23607  0.0000
3.0  -0.66667  -1.00000  0.33333  0.7454
4.0  -0.50000  -0.82843  0.32843  0.8660
8.0  -0.25000  -0.47214  0.22214  0.9682
instability threshold U/t = 2.00000
E_UHF'' at U/t=1.95: 0.0000 /t
E_UHF'' at U/t=2.05: -0.4646 /t
largest error at U/t = 3.335
largest error = 0.33675 t
E_UHF/E_exact at U/t=100: 0.5002
Example, rough VO2-like pair:
t = 0.70 eV, U = 4.00 eV, U/t = 5.714
threshold 2t = 1.40 eV
restricted HF energy = 0.6000 eV
UHF energy = -0.2450 eV
projected UHF energy = -0.4365 eV
exact singlet energy = -0.4413 eV
exact singlet-triplet gap = 0.4413 eV
UHF error = 0.1963 eV
UHF error / k_B = 2278 K
projected UHF error = 0.0048 eV
UHF moment m = 0.9367
UHF <S^2> = 0.8775, triplet weight = 0.4387
UHF orbital gap = 4.0000 eV
exact fundamental gap = 3.4826 eV
Neglected effects, rough parameters:
intersite V = 1.00 eV, U-V = 3.00 eV
with V: exact E-V = -0.5518 eV
with V: UHF E-V = -0.3267 eV
with V: UHF error = 0.2252 eV
interdimer hopping = 0.20 eV
exact shift per dimer = -0.0052 eV
UHF shift per dimer = -0.0094 eV
second orbital: hopping 0.20 eV
second orbital: raised by 0.30 eV, Hund 0.70 eV
two-orbital singlet = -0.4505 eV
two-orbital triplet = -0.0586 eV
two-orbital gap = 0.3919 eV
temperature = 340 K, kT = 0.0293 eV
triplet population = 8.6e-07
triplet population, two orbitals = 4.7e-06
field = 0.10 MV/cm, V-V spacing = 0.26 nm
site bias from field = 0.0026 eV
energy shift from field = -1.4e-07 eV
```
